# Code-Density Calibration of a Time-to-Digital Converter with Unequal Bins: verification in Python

```python
"""Code-density calibration of a time-to-digital converter (TDC).
Result under test: N independent hits, uniform over the clock period T, give
unbiased bin widths T*n_k/N with relative standard error
sqrt((1-p_k)/(N*p_k)), where n_k is the count and p_k = width_k/T.
Thus 10,000 expected counts in a bin give a 1 percent standard error.
K: number of bins; LSB = T/K; DNL = width/LSB - 1; INL = running sum of DNL
at upper bin edges. Times are in ps unless a name says otherwise.
"""
import numpy as np
from scipy.constants import pico, nano
from scipy.stats import norm

rng = np.random.default_rng(20251)

# Synthetic device: four-bin pattern, slow sine and periodic wide bins.
K = 250
T = 5000.0
LSB = T / K
index = np.arange(1, K + 1)
pattern = np.array([0.0, 0.6, 0.0, -0.6])[index % 4]
raw = 1 + pattern + 0.05 * np.sin(2 * np.pi * index / K)
raw += 1.2 * (index % 50 == 0)
width = T * raw / raw.sum()
edges = np.concatenate(([0.0], np.cumsum(width)))
edges[-1] = T
p = width / T
P = edges[1:] / T
u = width / LSB
dnl = u - 1
inl = np.cumsum(dnl)
centre = (edges[:-1] + edges[1:]) / 2

mean_count = 10000
N = K * mean_count


def histogram(phases):
    codes = np.searchsorted(edges[1:-1], phases, side="right")
    return np.bincount(codes, minlength=K)


# Repeated calibrations made from individual random hits.
runs = 20
counts = np.array([histogram(T * rng.random(N)) for _ in range(runs)])
relative_error = counts * T / N / width - 1
chi_ratio = np.mean(np.sum((counts - N * p)**2 / (N * p), axis=1)) / (K - 1)
assert abs(chi_ratio - 1) < 0.08
near_mean = np.abs(u - 1) < 0.08
rms_near = np.sqrt(np.mean(relative_error[:, near_mean]**2))
inside = np.mean(np.abs(relative_error[:, near_mean]) < 0.01)
assert abs(rms_near - 0.01) < 0.0008
assert abs(inside - (2 * norm.cdf(1) - 1)) < 0.04

# The first run serves as the worked calibration.
width_hat = T * counts[0] / N
dnl_hat = width_hat / LSB - 1
inl_hat = np.cumsum(dnl_hat)
centre_hat = np.cumsum(width_hat) - width_hat / 2
inl_error = np.max(np.abs(inl_hat - inl))
assert inl_error < 2.2 * K / np.sqrt(N)

# Many count vectors test the variance laws bin by bin and edge by edge.
repeats = 4000
sample = rng.multinomial(N, p, size=repeats)
sample_width = T * sample / N
sample_dnl = sample_width / LSB - 1
sample_inl = np.cumsum(sample_dnl, axis=1)
sd_dnl = np.sqrt(u * (1 - u / K) / mean_count)
sd_inl = np.sqrt(K * P[:-1] * (1 - P[:-1]) / mean_count)
measured_sd_dnl = np.std(sample_dnl, axis=0)
measured_sd_inl = np.std(sample_inl[:, :-1], axis=0)
assert np.max(np.abs(measured_sd_dnl / sd_dnl - 1)) < 0.06
assert np.max(np.abs(measured_sd_inl / sd_inl - 1)) < 0.06
bias_z = (sample_width.mean(axis=0) - width) / (LSB * sd_dnl)
assert np.max(np.abs(bias_z)) * np.sqrt(repeats) < 5
relative_sd = np.sqrt((1 - p) / (N * p))
measured_relative_sd = np.std(sample_width / width, axis=0)
narrow, wide = np.argmin(width), np.argmax(width)

# Counts that bring the narrowest bin to a 1 percent standard error.
N_all = int(np.ceil((1 - p[narrow]) / (p[narrow] * 0.01**2)))
check = rng.binomial(N_all, p[narrow], size=40000) / (N_all * p[narrow])
assert abs(np.std(check) - 0.01) < 0.0003

# All equal bins within 1 percent at once, with 95 percent probability.
z_all = norm.ppf((1 + 0.95**(1 / K)) / 2)
count_all = int(np.ceil((z_all / 0.01)**2))
equal = rng.multinomial(K * count_all, np.full(K, 1 / K), size=repeats)
coverage = np.mean(np.all(np.abs(equal / count_all - 1) < 0.01, axis=1))
assert abs(coverage - 0.95) < 0.015

# Timing error with true, estimated and nominal bin centres.
floor2 = np.sum(width**3) / (12 * T)
added2 = T**2 / N * (1 / 6 - np.sum(p**2) / 4 + np.sum(p**3) / 12)
sample_centre = np.cumsum(sample_width, axis=1) - sample_width / 2
measured_added2 = np.mean(np.sum(p * (sample_centre - centre)**2, axis=1))
assert abs(measured_added2 / added2 - 1) < 0.06
fresh = T * rng.random(1000000)
code = np.searchsorted(edges[1:-1], fresh, side="right")
nominal = (index - 0.5) * LSB
rms_true = np.sqrt(np.mean((centre[code] - fresh)**2))
rms_cal = np.sqrt(np.mean((centre_hat[code] - fresh)**2))
rms_nominal = np.std(nominal[code] - fresh)
offset = centre - nominal
offset_var = np.sum(p * offset**2) - np.sum(p * offset)**2
run_added2 = np.sum(p * (centre_hat - centre)**2)
assert abs(rms_true / np.sqrt(floor2) - 1) < 0.01
assert abs(rms_cal / np.sqrt(floor2 + run_added2) - 1) < 0.01
assert abs(rms_nominal / np.sqrt(floor2 + offset_var) - 1) < 0.01

# High-rate streams: free-running detector against re-arming at clock edges.
dead = 50 * nano / pico
jitter = 50.0
stress = 0.2
M = 4000000
gaps = dead + rng.exponential(T / stress, M)
times = T * rng.random() + np.cumsum(gaps)
free_phase = np.mod(times + rng.normal(0, jitter, M), T)
free_gap = np.max(np.abs(np.cumsum(histogram(free_phase)) / M - P))
assert free_gap < 2.2 / np.sqrt(M)
corr = abs(np.mean(np.exp(2j * np.pi * gaps / T)))
corr_formula = stress / np.hypot(stress, 2 * np.pi)
assert abs(corr - corr_formula) < 0.002
armed_phase = np.mod(rng.exponential(T / stress, M), T)
armed_cdf = np.cumsum(histogram(armed_phase)) / M
armed_exact = -np.expm1(-stress * P) / -np.expm1(-stress)
armed_gap = np.max(armed_cdf - P)
assert np.max(np.abs(armed_cdf - armed_exact)) < 2.2 / np.sqrt(M)
assert abs(armed_gap / (stress / 8) - 1) < 0.05

# Effects neglected by the uniform model, sized for this device.
rate_hz = 1.0e5
rT = rate_hz * T * pico
after_prob = 0.01
after_tau = 50 * nano / pico
pickup = 0.001
temp_coeff = 5e-4
temp_change = 1.0
nodes, weights = np.polynomial.legendre.leggauss(8)
points = edges[:-1, None] + width[:, None] * (nodes + 1) / 2


def calibration_bias(density):
    prob = width / 2 * np.sum(weights * density(points), axis=1)
    prob /= prob.sum()
    return K * np.cumsum(prob - p), prob / p - 1


def tilted(t, a):
    return a / T * np.exp(-a * t / T) / -np.expm1(-a)


pile_inl, pile_width = calibration_bias(lambda t: tilted(t, rT))
both_inl, both_width = calibration_bias(
    lambda t: (1 - after_prob) * tilted(t, rT)
    + after_prob * tilted(t, T / after_tau))
tilt = (1 - after_prob) * rT + after_prob * T / after_tau
pick_inl, pick_width = calibration_bias(
    lambda t: (1 + pickup * np.cos(2 * np.pi * t / T)) / T)
assert abs(np.max(pile_inl) / (K * rT / 8) - 1) < 0.01
assert abs(np.max(both_inl) / (K * tilt / 8) - 1) < 0.01
assert abs(np.max(pick_inl) / (K * pickup / (2 * np.pi)) - 1) < 0.01
hot_edges = edges.copy()
hot_edges[1:-1] *= 1 + temp_coeff * temp_change
assert np.all(np.diff(hot_edges) > 0)
hot_shift = np.max(np.abs(hot_edges - edges)) / LSB
phi = rT / np.hypot(rT, 2 * np.pi)
inflation = 2 * phi / (1 - phi)
run_seconds = N * (1 / rate_hz + dead * pico)

print(f"Clock period: {T:.0f} ps; bins: {K}; LSB: {LSB:.1f} ps")
print(f"Hits: {N}; mean count: {mean_count} per bin")
print("Bin | true ps | count | found ps | DNL LSB | INL LSB")
for k in (0, 1, 2, 49, 124, narrow, K - 1):
    print(f"{k+1:3d} | {width[k]:.3f} | {counts[0,k]} | "
          f"{width_hat[k]:.3f} | {dnl_hat[k]:+.4f} | {inl_hat[k]:+.4f}")
print(f"True DNL range: {dnl.min():+.4f} to {dnl.max():+.4f} LSB")
print(f"Found DNL range: {dnl_hat.min():+.4f} to {dnl_hat.max():+.4f} LSB")
print(f"True INL range: {inl.min():+.3f} to {inl.max():+.3f} LSB")
print(f"Found INL range: {inl_hat.min():+.3f} to {inl_hat.max():+.3f} LSB")
print(f"Largest INL error, this run: {inl_error:.4f} LSB")
print(f"Chi-square / (K-1), {runs} runs: {chi_ratio:.4f}")
print(f"Bins within 0.08 LSB of mean width: {near_mean.sum()}")
print(f"Their rms width error: {100*rms_near:.3f} %")
print(f"Their share within 1 %: {100*inside:.1f} %")
for name, k in (("Narrowest", narrow), ("Widest", wide)):
    print(f"{name} bin {k+1}: {width[k]:.3f} ps, "
          f"expected count {N*p[k]:.0f}")
    print(f"  width s.e.: formula {100*relative_sd[k]:.3f} %, "
          f"sampled {100*measured_relative_sd[k]:.3f} %")
print(f"Largest INL s.e., formula: {sd_inl.max():.4f} LSB")
print(f"Largest INL s.e., sampled: {measured_sd_inl.max():.4f} LSB")
print(f"Hits for 1 % s.e. in every bin: {N_all}")
print(f"  mean count then: {N_all/K:.0f} per bin")
print(f"Equal bins, all within 1 %: z = {z_all:.3f}")
print(f"  count needed: {count_all} per bin")
print(f"  sampled coverage: {100*coverage:.2f} %")
print(f"Timing rms, true centres: {rms_true:.3f} ps")
print(f"Timing rms, calibrated centres: {rms_cal:.3f} ps")
print(f"Timing rms, nominal centres, mean removed: {rms_nominal:.3f} ps")
print(f"Calibration part, expected rms: {np.sqrt(added2):.3f} ps")
print(f"Stress test: rT = {stress:.2f}, jitter = {jitter:.0f} ps")
print(f"  free-running CDF deviation: {free_gap:.6f}")
print(f"  edge-armed CDF deviation: {armed_gap:.6f}")
print(f"  phase correlation: {corr:.4f}; formula {corr_formula:.4f}")
print(f"Example rate: {rate_hz:.0f} /s; dead time: {dead/1000:.0f} ns")
print(f"  rT: {rT:.2e}; run time: {run_seconds:.2f} s")
print(f"  correlation variance bound: {100*inflation:.4f} %")
print(f"Edge-armed pile-up INL bias: {np.max(pile_inl):.4f} LSB")
print(f"Afterpulse share: {100*after_prob:.1f} %; "
      f"decay: {after_tau/1000:.0f} ns")
print(f"  pile-up + afterpulse INL bias: {np.max(both_inl):.4f} LSB")
print(f"  largest width bias: {100*np.max(np.abs(both_width)):.4f} %")
print(f"Clock pickup depth: {100*pickup:.2f} %")
print(f"  INL bias, density peak at clock edge: {np.max(pick_inl):.4f} LSB")
print(f"Delay drift: {100*temp_coeff:.3f} %/K; change: {temp_change:.1f} K")
print(f"  largest edge shift: {hot_shift:.4f} LSB")
print("done: every assertion held")
```

Printed output:

```
Clock period: 5000 ps; bins: 250; LSB: 20.0 ps
Hits: 2500000; mean count: 10000 per bin
Bin | true ps | count | found ps | DNL LSB | INL LSB
  1 | 31.201 | 15663 | 31.326 | +0.5663 | +0.5663
  2 | 19.535 | 9802 | 19.604 | -0.0198 | +0.5465
  3 | 7.868 | 3899 | 7.798 | -0.6101 | -0.0636
 50 | 43.795 | 21884 | 43.768 | +1.1884 | +1.7918
125 | 31.177 | 15499 | 30.998 | +0.5499 | +3.5387
187 | 6.820 | 3358 | 6.716 | -0.6642 | +0.4342
250 | 42.868 | 21614 | 43.228 | +1.1614 | -0.0000
True DNL range: -0.6590 to +1.1897 LSB
Found DNL range: -0.6677 to +1.1930 LSB
True INL range: -1.701 to +3.874 LSB
Found INL range: -1.717 to +3.824 LSB
Largest INL error, this run: 0.2344 LSB
Chi-square / (K-1), 20 runs: 0.9971
Bins within 0.08 LSB of mean width: 120
Their rms width error: 1.003 %
Their share within 1 %: 67.5 %
Narrowest bin 187: 6.820 ps, expected count 3410
  width s.e.: formula 1.711 %, sampled 1.713 %
Widest bin 50: 43.795 ps, expected count 21897
  width s.e.: formula 0.673 %, sampled 0.681 %
Largest INL s.e., formula: 0.0791 LSB
Largest INL s.e., sampled: 0.0807 LSB
Hits for 1 % s.e. in every bin: 7321346
  mean count then: 29285 per bin
Equal bins, all within 1 %: z = 3.713
  count needed: 137833 per bin
  sampled coverage: 95.45 %
Timing rms, true centres: 7.341 ps
Timing rms, calibrated centres: 7.595 ps
Timing rms, nominal centres, mean removed: 29.762 ps
Calibration part, expected rms: 1.286 ps
Stress test: rT = 0.20, jitter = 50 ps
  free-running CDF deviation: 0.000340
  edge-armed CDF deviation: 0.024712
  phase correlation: 0.0312; formula 0.0318
Example rate: 100000 /s; dead time: 50 ns
  rT: 5.00e-04; run time: 25.12 s
  correlation variance bound: 0.0159 %
Edge-armed pile-up INL bias: 0.0156 LSB
Afterpulse share: 1.0 %; decay: 50 ns
  pile-up + afterpulse INL bias: 0.0467 LSB
  largest width bias: 0.0751 %
Clock pickup depth: 0.10 %
  INL bias, density peak at clock edge: 0.0398 LSB
Delay drift: 0.050 %/K; change: 1.0 K
  largest edge shift: 0.1239 LSB
done: every assertion held
```
